TRANSIT-TIME BROADENING IN A GAUSSIAN BEAM

A particle with lower level g, upper level e and transition angular frequency ω₀ moves on a classical straight line with constant speed v, at right angles to the axis z of a TEM₀₀ beam. It enters the beam in level g, and no relaxation acts during the crossing. The light has angular frequency ω, detuning Δ = ω − ω₀, wavelength λ and wavenumber k = 2π/λ. Its positive-frequency part carries the factor e^(−iωt), and the rotating-wave approximation is used. While Δ is scanned across the line, k and the beam geometry are held fixed.

The beam radius w at a given z is the distance from the axis at which the field amplitude has dropped to 1/e of its value on the axis. The radius at the waist, z = 0, is w₀. A line width is the full width at half maximum (FWHM) of the excitation probability, as a function of the ordinary frequency ω/2π.

With the complex Rabi frequency Ω(t) seen by the moving particle, the interaction-picture amplitudes obey

i dc_e/dt = ½ Ω(t) e^(−iΔt) c_g,
i dc_g/dt = ½ Ω*(t) e^(iΔt) c_e.

PROBLEM 1. EXCITATION BY A WEAK PULSE

Find the excitation probability after the crossing to lowest order in Ω, and bound the error of the amplitude.

Solution. To lowest order c_g = 1 on the right-hand side of the first equation. Integration gives

c_e⁽¹⁾ = −(i/2) ∫ Ω(t) e^(−iΔt) dt,
P(Δ) = ¼ |∫ Ω(t) e^(−iΔt) dt|²,

with integrals over all t. The line shape is the squared modulus of the Fourier transform of the pulse.

For the error, let A(t) be the integral of |Ω| from −∞ to t, and let θ = A(∞). Since |c_g| ≤ 1, the first equation gives |c_e(t)| ≤ A(t)/2. The second then gives

|c_g(t) − 1| ≤ ½ ∫ |Ω| (A/2) dt′ = A(t)²/8,

where the integral runs from −∞ to t and dA = |Ω| dt′ was used. Putting this back into the first equation yields

|c_e − c_e⁽¹⁾| ≤ ½ ∫ |Ω| (A²/8) dt = θ³/48.

The bound holds at every detuning. For a real positive pulse on resonance the solution is c_e = −i sin(θ/2), whose expansion θ/2 − θ³/48 + … has just this correction at third order. A weak beam is one with θ ≪ 1.

PROBLEM 2. FLAT WAVEFRONTS

The particle crosses a beam with flat wavefronts and passes the axis at distance b. Find the line shape and its width.

Solution. At time t the squared distance from the axis is r² = b² + v²t². With Ω₀ the Rabi frequency on the axis,

Ω(t) = Ω₀ exp(−b²/w²) exp(−v²t²/w²).

The Fourier integral of a Gaussian is

∫ exp(−at²) e^(−iΔt) dt = √(π/a) exp(−Δ²/4a), Re a > 0.

Here a = v²/w², so

P(Δ) = (πΩ₀²w²/4v²) exp(−2b²/w²) exp(−Δ²w²/2v²).

The distance b changes the height of the line and leaves its shape alone. Half the maximum is reached where Δ²w²/2v² = ln 2, that is at Δ = ±(v/w)√(2 ln 2). The separation of these two points, divided by 2π, is

δν = (v/πw) √(2 ln 2) = 0.375 v/w.

PROBLEM 3. CURVED WAVEFRONTS

At the plane of crossing the wavefronts now have radius of curvature R. Find the new width.

Solution. In the paraxial approximation the curvature adds the phase kr²/2R to the field. Its part kb²/2R is constant during the crossing and drops out of P. The remaining pulse is again a Gaussian, with the complex coefficient

a = v²/w² − ikv²/2R = (v²/w²)(1 − iκ),
κ = kw²/2R = πw²/(Rλ).

The phase is quadratic in time, so the particle sees a frequency that sweeps linearly. The integral of Problem 2 still applies, since Re a > 0. Its squared modulus needs two quantities:

|π/a| = πw² / [v² √(1 + κ²)],
Re(1/a) = w² / [v² (1 + κ²)].

Therefore

P(Δ) = {πΩ₀²w² / [4v² √(1 + κ²)]} exp(−2b²/w²) exp{−Δ²w² / [2v²(1 + κ²)]}.

The line is still Gaussian, and its width is

δν = (v/πw) √(2 ln 2) √(1 + [πw²/(Rλ)]²).

The peak falls by the factor √(1 + κ²) by which the width grows, so the area under the line is unchanged. In this formula w and R are both local values, taken at the plane where the particle crosses.

PROBLEM 4. THE SAME BEAM AT ANOTHER PLANE

For a Gaussian beam with waist radius w₀, find how the width depends on the plane z of the crossing.

Solution. With the Rayleigh length z_R = πw₀²/λ, the local radius and curvature are

w² = w₀² (1 + z²/z_R²), R = z + z_R²/z = (z² + z_R²)/z.

Inserting them gives

κ = πw²/(Rλ) = (πw₀²/λ)(z² + z_R²)/z_R² · z/(z² + z_R²) = z/z_R.

Hence √(1 + κ²) = w/w₀. The larger local radius lengthens the crossing, and the curvature makes up for it:

δν = (v/πw)(w/w₀) √(2 ln 2) = (v/πw₀) √(2 ln 2) at every z.

The transverse wavevectors of the beam give the reason. Let x be the direction of motion, and write the field along the path as a superposition of components G(q) e^(iqx). With x = vt, the time integral of Problem 1 selects the component with qv = Δ, so that P(Δ) is proportional to |G(Δ/v)|². Each component is thus shifted by its own Doppler shift qv. The field of the Gaussian beam is a product of a function of x and a function of the other transverse coordinate. Paraxial propagation in free space therefore multiplies G(q) by the phase factor exp(−iq²z/2k) and by a factor that does not depend on q, which leaves the shape of |G(q)|² as it was at the waist. The line width measures the spread of transverse wavevectors, and this spread is conserved.

PROBLEM 5. THE STANDING WAVE OF A CAVITY

The beam is now the TEM₀₀ mode of a linear cavity. The particles have no axial velocity, and their axial positions are spread evenly over each half wavelength. Find the mean line shape.

Solution. Let Ω₀ denote the Rabi frequency at an antinode at the waist. A particle at fixed z sees

Ω(t) = Ω₀ (w₀/w) exp(−r²/w²) cos(χ + kr²/2R),

where χ contains kz and the Gouy phase. Write the cosine as two exponentials, and call F(t) the pulse Ω₀(w₀/w) exp(−r²/w² + ikr²/2R) of a single travelling wave. Then

Ω(t) = ½ [e^(iχ) F(t) + e^(−iχ) F*(t)].

Take λ ≪ z_R, so that w and the curvature 1/R can be treated as constant over half a wavelength, while χ runs evenly through an interval of length π. The cross terms in P contain e^(±2iχ) and average to zero. The two remaining terms belong to opposite signs of κ. By Problem 3 they are equal, because P depends on κ². Each carries the factor ¼, so

P_mean(Δ) = ½ P_travelling(Δ).

Here P_travelling is the result of Problem 3 with Ω₀ replaced by Ω₀w₀/w. The standing wave therefore has the same Gaussian line shape and the same width as the travelling wave.

PROBLEM 6. A THERMAL SPREAD OF SPEEDS

Molecules of mass m at temperature T cross the cavity mode. Consider the class that moves at right angles to the axis, with n molecules per volume in level g. Find the excitation rate per length of the mode and its width, to lowest order in Ω₀².

Solution. Let u = √(2k_BT/m). The transverse speed has the Maxwell distribution f(v) = (2v/u²) exp(−v²/u²). Molecules with speeds in dv and distances in db cross at the rate n v f(v) dv db per length of the mode. The integral over b is

∫ exp(−2b²/w²) db = w √(π/2).

The factor w/√(1 + κ²) that now appears equals w₀, so the rate, averaged over half a wavelength, does not depend on z:

Γ(Δ) = n (πΩ₀²w₀³/8) √(π/2) ∫ (2/u²) exp(−v²/u² − Δ²w₀²/2v²) dv,

with v from 0 to ∞. The weight v² from flux and distribution has cancelled the 1/v² of the excitation probability.

The slowest molecules do not satisfy θ ≪ 1, but the lowest order in Ω₀² still follows. By Problem 1, P ≤ θ²/4, and this bound, weighted with the crossing rate, has a finite integral over v and b. The limit Ω₀ → 0 of Γ/Ω₀² may therefore be taken under the integral.

With x = v/u and q = |Δ|w₀/(√2 u), the integral needed is

J(q) = ∫ exp(−x² − q²/x²) dx, x from 0 to ∞.

For q > 0, differentiation gives dJ/dq = −2q ∫ x⁻² exp(−x² − q²/x²) dx. The substitution x = q/y turns the right-hand side into −2J. Since J(0) = √π/2, the solution is J(q) = (√π/2) e^(−2q). Thus

Γ(Δ) = [π² n Ω₀² w₀³ / (8√2 u)] exp(−√2 |Δ| w₀/u).

The thermal line is a two-sided exponential with a cusp at Δ = 0. It falls to half at |Δ| = u ln 2/(√2 w₀), so its width is

δν_th = u ln 2 / (√2 π w₀).

Compared with the Gaussian line of a single speed v = u, the ratio of widths is ½√(ln 2) = 0.416. The thermal line is narrower because, at resonance, the speeds enter with the weight exp(−v²/u²), which is largest for the slow molecules with their narrow lines.

PROBLEM 7. HD IN AN OVERTONE CAVITY

An overtone line of HD is treated as a two-level transition driven at 1400 nm. The gas is at 300 K, and the molecular mass is 3.022 amu. The cavity is symmetric, with length L = 40 cm and mirrors of radius of curvature R_m = 100 cm. The Rabi frequency at an antinode at the waist is assumed to be Ω₀ = 6000 s⁻¹. Find the transit-time width for molecules that move at right angles to the axis, and test whether the beam is weak.

Solution. The wavefronts must match the mirrors at z = L/2:

L/2 + 2z_R²/L = R_m, hence z_R = ½ √[L(2R_m − L)] = 40 cm.

The waist radius is w₀ = √(λz_R/π) = 0.422 mm, and the thermal speed is u = 1280 m/s.

A molecule with v = u has at the waist the width

δν = (u/πw₀) √(2 ln 2) = 1.14 MHz.

At three planes of the cavity, the local quantities for this speed are as follows. The fourth column leaves out the curvature. The fifth includes it and gives the width of the line averaged over half a wavelength.

z (cm) | w (mm) | κ | (u/πw)√(2 ln 2) (MHz) | δν (MHz)
0 | 0.422 | 0 | 1.14 | 1.14
10 | 0.435 | 0.250 | 1.11 | 1.14
20 | 0.472 | 0.500 | 1.02 | 1.14

The last column is the same in every row, as Problem 4 requires. Using the local radius at the mirror without the curvature would give a width too small by the factor w₀/w = 0.894.

For the thermal distribution of transverse speeds, Problem 6 gives

δν_th = u ln 2/(√2 πw₀) = 0.475 MHz.

This is the width of the linear excitation rate of the chosen velocity class, summed over the whole length of the cavity.

For a molecule with v = u that crosses the axis at an antinode at the waist, the pulse area is

θ = √π Ω₀w₀/u = 0.00349.

The bound θ³/48 of Problem 1, divided by the resonant amplitude θ/2, is θ²/24 = 5.1 × 10⁻⁷. With the assumed Rabi frequency the beam is therefore weak for this molecule. The widths δν and δν_th do not contain Ω₀. They are set by the speed of the molecules and the waist radius of the mode.